\section*{Why Negative Gate Bias Raises Reverse Voltage in GaN HEMTs}

\section{The question}

A GaN high-electron-mobility transistor (HEMT) is switched off, but an inductive load forces current through it from source to drain. The voltage $V_{SD}=V_S-V_D$ is then positive. If the same current is forced while the off-state gate bias $V_{GS}=V_G-V_S$ is made more negative, $V_{SD}$ rises. Why does the gate matter in this direction, when the device has no body diode to carry the current?

\section{The mechanism}

The missing body diode is part of the answer. A diode that conducts at a lower $V_{SD}$ than the channel would suppress the gate dependence. In a silicon power MOSFET, the $p$-type body is tied to the source and forms a junction with the $n$-type drain. Pulling the drain below the source forward-biases this junction, whose current depends on $V_{SD}$ and needs no gate-controlled channel. The lateral HEMT considered here has no such junction between source and drain. Its reverse current must use the electron channel under the gate, and the gate controls that channel.

A channel closed by the source-referred gate voltage can still conduct in reverse because the two ends exchange roles. Electrons enter at the terminal of lower potential, which is now the drain. The voltage that opens the injecting end is therefore
\begin{equation}
V_{GD}=V_G-V_D=V_{GS}+V_{SD}.
\label{eq:vgd}
\end{equation}
As the drain is pulled down, $V_{GD}$ grows until electrons can pass under the gate and fall to the source. A given current needs a given $V_{GD}$. If the gate is lowered by one volt relative to the source, the drain must follow it down by one volt. The conditions near the injecting end are then unchanged, and the extra voltage drops near the source end of the gate.

This argument requires that the source end has no influence on the current, and it does not say which $V_{GD}$ a given current needs. Both points follow from the charge in the channel.

\section{Charge and current in the channel}

The algebra uses atomic units, $\hbar=m_e=e=1$, so a voltage and the corresponding electron energy have the same numerical value. The model is a steady, long channel of length $L$ and width $W$. Its potential varies slowly enough along the channel for the gate to fix the local charge. The mobility $\mu$ is uniform, one parabolic subband of mass $m$ is occupied, and no gate current flows.

\subsection{From quantum states to sheet density}

Per unit area, the number of states between wave numbers $k$ and $k+dk$ is $2(2\pi k\,dk)/(2\pi)^2=k\,dk/\pi$, where the factor 2 counts spin. With $\varepsilon=k^2/(2m)$ we have $k\,dk=m\,d\varepsilon$, so the density of states is $m/\pi$. Let $\eta$ be the local Fermi level measured from the subband bottom. Then
\begin{align}
n&=\frac{m}{\pi}\int_0^\infty
\frac{d\varepsilon}{1+e^{(\varepsilon-\eta)/kT}}
=N\ln\!\left(1+e^{\eta/kT}\right),
& N&=\frac{mkT}{\pi}.
\end{align}
In $kT$, $k$ is Boltzmann's constant. Solving for $\eta$ gives
\begin{equation}
\eta=kT\ln\!\left(e^{n/N}-1\right).
\label{eq:eta}
\end{equation}

Let $V(x)$ be the local electron quasi-Fermi potential, and define $u(x)=V_G-V(x)$. The sheet charge produces a field $4\pi n/\kappa$ in the barrier. Across the effective gate distance $d$, this gives a voltage $n/C$, with $C=\kappa/(4\pi d)$. The rest of the change in $u$ moves the subband relative to the Fermi level. Hence
\begin{equation}
u=V_T+\frac{n}{C}+kT\ln\!\left(e^{n/N}-1\right).
\label{eq:gate}
\end{equation}
The constant $V_T$ contains the gate work function, polarization charge, band offset and a fixed subband energy. It is the gate voltage at which the Fermi level would meet the subband bottom if the channel charge produced no voltage across the barrier.

\subsection{Integrating drift and diffusion}

Let $x$ run from source to drain, and let $I>0$ be the conventional current in that direction. Drift and diffusion together are driven by the gradient of the quasi-Fermi potential:
\begin{equation}
\frac{I}{W}=-\mu n\frac{dV}{dx}=\mu n\frac{du}{dx}.
\label{eq:transport}
\end{equation}
The sign changes because $V_G$ is constant along $x$. In steady state $I$ is constant too, so integration from $0$ to $L$ gives
\begin{equation}
\frac{IL}{W\mu}=F(u_D)-F(u_S),\qquad
F(u)=\int_{-\infty}^{u}n(u')\,du'.
\label{eq:current}
\end{equation}
Here $u_S$ and $u_D$ are the values at the two ends of the gated channel.

To evaluate $F$, differentiate Eq.~(\ref{eq:gate}):
\begin{equation}
\frac{du}{dn}=\frac1C+\frac{kT}{N}\frac{1}{1-e^{-n/N}}.
\end{equation}
Multiplying by $n$ and integrating from zero density gives
\begin{equation}
F=\frac{n^2}{2C}+P(n),\qquad
P(n)=\frac{kT}{N}\int_0^n\frac{n'\,dn'}{1-e^{-n'/N}}.
\label{eq:F}
\end{equation}
The second term is the integral of $n\,d\eta$ at fixed temperature, which is the pressure of the two-dimensional electron gas. Its gradient drives diffusion. The first term describes drift in the field made by the channel charge.

\section{The gate dependence}

The resistances $R_S$ and $R_D$ of the source and drain access regions separate the channel ends from the terminals. Current leaving the source terminal lowers the potential at the source end by $IR_S$. The drain end lies above the drain terminal by $IR_D$. Therefore
\begin{align}
u_S&=V_{GS}+IR_S, &
u_D&=V_{GS}+V_{SD}-IR_D.
\label{eq:ends}
\end{align}
Insert these values in Eq.~(\ref{eq:current}) and differentiate with respect to $V_{GS}$, holding $I$, temperature and all device parameters fixed. Since $dF/du=n$,
\begin{equation}
0=n_D\left(1+\frac{dV_{SD}}{dV_{GS}}\right)-n_S,
\end{equation}
and hence
\begin{equation}
\boxed{\frac{dV_{SD}}{dV_{GS}}
=-\left(1-\frac{n_S}{n_D}\right)}.
\label{eq:slope}
\end{equation}
The densities $n_S$ and $n_D$ belong to the source and drain ends of the channel.

\subsection{Closed source end}

At a given current, lowering $V_{GS}$ eventually makes $F(u_S)$ negligible beside $IL/(W\mu)$. The source end is then nearly empty compared with the drain end, so $n_S/n_D$ is negligible and the slope tends to $-1$. Define $u_*(I)$ by $F(u_*)=IL/(W\mu)$. Equation~(\ref{eq:ends}) gives
\begin{equation}
V_{SD}\simeq u_*(I)+IR_D-V_{GS}.
\label{eq:off}
\end{equation}
The source resistance has dropped out. It changes the potential at an end that is already empty, and as long as that end stays empty the current does not respond. This is transistor saturation with source and drain interchanged.

Well above threshold the electron gas is degenerate, and its pressure $P\simeq\pi n^2/(2m)$ grows with density in the same way as the electrostatic term. The latter dominates if $C\ll m/\pi$ (the example below has $C\pi/m\approx0.02$, but at 10 A it is not yet degenerate, and $P$ is about 15\% of the electrostatic term). Then $F\simeq n^2/(2C)$ and $n\simeq C(u-V_T)$. Setting $C(u_*-V_T)^2/2=IL/(W\mu)$ gives
\begin{equation}
u_*\simeq V_T+\sqrt{\frac{2IL}{W\mu C}}.
\label{eq:strong}
\end{equation}

\subsection{Very small current: a diode law without a junction}

In the opposite limit both ends are dilute, with $n\ll N$ and $n/C\ll kT$. Equation~(\ref{eq:gate}) becomes $n\simeq Ne^{(u-V_T)/kT}$, and its integral is $F\simeq kTn$. When the access drops are also negligible, Eq.~(\ref{eq:current}) yields
\begin{equation}
I\simeq \frac{W\mu}{L}kTN\,e^{(V_{GS}-V_T)/kT}
\left(e^{V_{SD}/kT}-1\right).
\end{equation}
This has the form of an ideal diode law, but its saturation current is set by the gate. Lowering $V_{GS}$ reduces the prefactor exponentially. For $V_{SD}\gg kT$, an equal increase in $V_{SD}$ restores the current. The law is an idealisation: for the example below the saturation current at $V_{GS}=0$ is about $3\times10^{-25}$ A, far below the leakage of a real device, and trap or depletion capacitances omitted here make the real exponential less steep.

\subsection{Open channel}

If the gate holds both ends strongly open and the channel drop is small, then $n_S\simeq n_D\simeq n$. The difference of the $F$ values is approximately $n(u_D-u_S)$, and Eq.~(\ref{eq:ends}) gives
\begin{equation}
V_{SD}\simeq I\left(R_S+R_D+\frac{L}{W\mu n}\right).
\end{equation}
The channel is now a resistor. Both access resistances count, and the gate affects the voltage only through the small channel resistance.

\section{A 10 A example}

The following rough parameters are in the regime of a 650 V-class enhancement-mode HEMT with a $p$-GaN gate. The temperature is 300 K, $V_T=1.50$ V, $L=800$ nm, $W=250$ mm, $\mu=1500$ cm$^2$/Vs and $m=0.20$. An effective gate distance of 28 nm and relative permittivity 9.0 give $C=0.285\,\mu$F/cm$^2$.

Access lengths of $15\,\mu$m at the drain and $0.8\,\mu$m at the source, a sheet resistance of 500 ohm per square, and a contact resistance of 0.50 ohm mm at each end give
\begin{align}
R_D&=\frac{500(0.015)+0.50}{250}\,\Omega=32.0\,\mathrm{m}\Omega,\\
R_S&=\frac{500(0.0008)+0.50}{250}\,\Omega=3.6\,\mathrm{m}\Omega,
\end{align}
with lengths in mm.

\subsection{The voltage at zero gate bias}

In laboratory units, $n$ in Eqs.~(\ref{eq:gate}) and (\ref{eq:F}) is replaced by the sheet charge $Q=en$, $N$ by $eN$, and $kT$ by $kT/e=0.0259$ V. The required value of $F$ is
\begin{equation}
\frac{IL}{W\mu}=\frac{10(0.8\times10^{-6})}{0.25(0.15)}
=2.13\times10^{-4}\ \mathrm{V\,C/m^2}.
\end{equation}
Numerical root finding in Eq.~(\ref{eq:F}) gives $Q_D=0.103\,\mu$C/cm$^2$, or $n_D=6.40\times10^{11}$ cm$^{-2}$. Since $N=2.16\times10^{12}$ cm$^{-2}$, $n_D/N=0.296$. Equation~(\ref{eq:gate}) then gives
\begin{equation}
u_*=1.50+0.360-0.028=1.83\ \mathrm{V}.
\end{equation}
The second term is the barrier voltage $Q_D/C$. The third is $\eta$, negative because the Fermi level is still slightly below the subband bottom. The last digit depends on the assumption of one subband of fixed energy: a self-consistent well with a background field of 0.1 to 0.3 MV/cm places 2 to 15\% of the electrons in higher subbands and moves $u_*$ by up to about 0.02 V.

The simpler Eq.~(\ref{eq:strong}) gives 1.89 V, about 0.05 V too high relative to this model. Half of the difference is the negative $\eta$. The other half arises because electron pressure supplies part of $F$, so that less charge is needed.

The drain access drop is $10(0.032)=0.32$ V. At $V_{GS}=0$,
\begin{equation}
V_{SD}=1.83+0.32-0=2.15\ \mathrm{V}.
\end{equation}
The source end is indeed closed: $u_S=0.036$ V, and in this constant-mobility model $n_S/n_D$ is about $10^{-24}$. So small a ratio is not realistic. Electrons of limited speed need a larger density to carry the current, and at the source edge of the gate the assumption of a slowly varying potential fails.

\subsection{Changing the gate bias}

With the current still 10 A, Eq.~(\ref{eq:off}) gives
\begin{center}
\begin{tabular}{ccc}
$V_{GS}$ (V) & $V_{SD}$ (V) & $V_{GD}$ (V)\\
0 & 2.15 & 2.15\\
$-2$ & 4.15 & 2.15\\
$-4$ & 6.15 & 2.15
\end{tabular}
\end{center}
The last column shows the cause: the current fixes the gate-to-drain voltage.

The transition to an open channel follows from integrating Eq.~(\ref{eq:transport}) numerically along $x$ and taking finite differences of $V_{SD}$. The slope is $-1.00$ at $V_{GS}=0$, $-0.74$ at 1.5 V, $-0.30$ at 1.8 V and $-0.004$ at 6 V. The two middle values strain the constant-mobility assumption: at 1.5 V the electron speed at the source end is $1.4\times10^7$ cm/s, close to saturation. With the velocity law introduced below and Eq.~(\ref{eq:gate}) for the charge, they become about $-0.98$ and $-0.42$. At 6 V, $V_{SD}$ is only 0.37 V, of which 0.356 V is the drop in the two access regions.

\subsection{Adding the missing diode}

Suppose that an ideal junction is placed in parallel, chosen to carry 10 A at 0.90 V. Solving for the sum of channel and diode currents gives $V_{SD}=0.90$ V at both $V_{GS}=0$ and $-4$ V. At zero gate bias the channel then has $V_{GD}=0.90$ V, which is 0.60 V below $V_T$, so it carries a negligible share. A more negative gate closes it further.

The clamp works because the junction conducts at a lower $V_{SD}$ than the channel. A junction with a higher forward voltage would leave the gate dependence in place until $V_{SD}$ approached that voltage.

\subsection{The cost in a half bridge}

Let the device carry a constant 10 A in reverse during two dead times of 20 ns per cycle, at 500 kHz. Averaged over the whole switching cycle, the conduction loss from these intervals is
\begin{equation}
P_{\rm dead}=2(20\times10^{-9})(5\times10^5)(10)V_{SD}
=(0.20\ \mathrm{A})V_{SD}.
\end{equation}
This is 0.43 W at $V_{GS}=0$ and 1.23 W at $-4$ V. Under these fixed conditions, each additional volt of negative bias costs 0.20 W. A less negative bias or a shorter dead time reduces this loss, provided that the remaining margins against unwanted turn-on and bridge shoot-through are sufficient.

\section{What the model leaves out}

\subsection{Velocity saturation}

At high field $E=du/dx$, take the electron speed as $v=\mu E/(1+\mu E/v_s)$. In the strong-channel approximation, write $w=u-V_T$ and $J=I/W$. Then $J=Cwv$. Multiplying by the denominator of $v$ and collecting the terms in $E$ gives
\begin{equation}
J\,dx=\mu C(w-w_s)\,dw,\qquad w_s=\frac{J}{Cv_s}.
\end{equation}
The current cannot be carried at $w<w_s$ in this drift model, because the speed would exceed $v_s$. Integrating from $w_s$ at the collecting end to $w_D$ at the injecting end gives $JL=\mu C(w_D-w_s)^2/2$, or
\begin{equation}
w_D=w_s+\sqrt{\frac{2JL}{\mu C}}.
\end{equation}
With a rough $v_s=1.5\times10^7$ cm/s, the added voltage in this strong-channel approximation is $w_s=0.09$ V. The example's channel is not strongly open, so this gives only the size of the effect; with Eq.~(\ref{eq:gate}) for the charge the addition is 0.11 V. The added voltage does not depend on the off-state gate bias, so the unit slope survives. The source end now keeps a density of about $J/v_s$ instead of emptying, and Eq.~(\ref{eq:slope}), derived for constant mobility, no longer gives the slope.

\subsection{A threshold that depends on the drain}

If reverse bias lowers the threshold from $V_T$ to $V_T-\delta V_{SD}$, then $u_*$ falls by $\delta V_{SD}$. Moving this term to the left of Eq.~(\ref{eq:off}) gives
\begin{equation}
V_{SD}=\frac{u_*+IR_D-V_{GS}}{1+\delta},\qquad
\frac{dV_{SD}}{dV_{GS}}=-\frac1{1+\delta}.
\end{equation}
Here $u_*$ is the value for the unshifted threshold. For an assumed $\delta=0.02$, the slope is $-0.98$, and $V_{SD}$ at $V_{GS}=-4$ V falls from 6.15 to 6.03 V. A threshold that shifts with $V_{SD}$ thus changes the unit slope. One that depends only on $V_{GD}$ does not, because the current still fixes $V_{GD}$.

\subsection{Temperature, field and tunnelling}

At 425 K, let the mobility fall as $T^{-3/2}$ and all access and contact resistances rise as $T^{3/2}$, with $V_T$ held fixed. The calculated voltages become 2.46 V at zero bias and 6.46 V at $-4$ V. Both rise by 0.31 V, so the difference between them remains 4 V.

At $V_{GS}=-4$ V, the quasi-Fermi potential drops by $V_T-u_S=5.46$ V from the point where $u=V_T$ to the source end. In the model the band edge under the gate moves only by $n/C$, about 0.07 V, over the same stretch. The matching electrostatic drop therefore lies at the source edge of the gate, which the model does not describe. Spread over one gate distance of 28 nm, 5.46 V gives a crude field scale of 2.0 MV/cm, against a rough breakdown field of 3.3 MV/cm. The drop can spread over a longer distance and partly into the source access region, which lowers the field, so this is neither a bound nor a breakdown prediction. The scale is still large enough that the field near the source side of the gate deserves a two-dimensional calculation.

Direct tunnelling under the whole gate does not provide a bypass. For a uniform barrier $B=1$ eV, the leading exponent $2L\sqrt{2mB}$ is about 3700.

\subsection{Beside a real device}

Devices of this class can show a reverse drop of roughly 2 to 3 V at zero gate bias. The model's 2.15 V lies there, but this is not an independent test, because 1.82 V of it is the assumed $V_T$ plus the drain access drop. One insecure assumption is a fixed threshold. The potential of a real $p$-GaN gate layer can shift, and trapped charge can change $V_T$ during switching. In Eq.~(\ref{eq:off}), a threshold shift of 0.3 V moves $V_{SD}$ by 0.3 V, comparable with the temperature effect above. Such a shift changes the slope if it varies as $V_{GS}$ is changed at fixed current. Gate leakage is also omitted. If it carries an appreciable part of the current, the channel equation alone no longer determines $V_{SD}$.
